# Doppler Cooling Limit from Momentum Balance and from Detailed Balance: verification in Python

```python
"""Doppler cooling limit of a two-level atom in weak counterpropagating beams.

Result under test (hbar = 1):
    kT = (1 + xi) * (Gamma / 8) * (x + 1/x),   x = -2 delta / Gamma > 0,
with minimum (1 + xi) * Gamma / 4 at delta = -Gamma / 2.
Gamma: natural width; delta: laser minus atomic frequency;
xi: mean square cosine between emitted photon and cooling axis;
s: saturation parameter of each beam; recoil: k^2 / (2 m).
Xi = 1 (emission along the beams), or three beam pairs with isotropic
emission, gives Gamma / 2. One pair with isotropic emission gives Gamma / 3.
In the tests frequencies are in units of Gamma and momenta in units of k.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar


def temperature_formula(delta, xi):
    x = -2 * delta
    return (1 + xi) / 8 * (x + 1 / x)


def friction_formula(delta, s):
    """Friction coefficient alpha divided by k^2."""
    return -8 * s * delta / (1 + 4 * delta**2) ** 2


def lorentzian(detuning):
    return 1 / (1 + 4 * detuning**2)


def bloch_average(delta, rabi, doppler):
    """Mean force / k and scattering rate for motion through a standing wave.

    rabi is the Rabi frequency of each beam; doppler is k v.
    """
    def motion(t, y):
        re, im, excited = y[:3]
        coupling = rabi * np.cos(doppler * t)
        inversion = 1 - 2 * excited
        return [-0.5 * re - delta * im,
                delta * re - 0.5 * im - coupling * inversion,
                -2 * coupling * im - excited,
                2 * rabi * np.sin(doppler * t) * re,
                excited]

    period = 2 * np.pi / doppler
    options = dict(method="DOP853", rtol=1e-10, atol=1e-15, max_step=2.0)
    first = solve_ivp(motion, (0, period), np.zeros(5), **options)
    start = np.append(first.y[:3, -1], [0.0, 0.0])
    second = solve_ivp(motion, (period, 2 * period), start, **options)
    assert first.success and second.success
    return second.y[3, -1] / period, second.y[4, -1] / period


def jump_rates(delta, recoil):
    """Axial emission: net kicks are 0 or +-2 k. Rates are for s = 1."""
    half = int(6 / np.sqrt(recoil))
    momentum = 2.0 * np.arange(-half, half + 1)
    shift = 2 * recoil * momentum
    up = 0.25 * lorentzian(delta - recoil - shift)
    down = 0.25 * lorentzian(delta - recoil + shift)
    up[-1] = 0.0
    down[0] = 0.0
    return momentum, up, down


def jump_temperature(delta, recoil):
    momentum, up, down = jump_rates(delta, recoil)
    log_weight = np.append(0.0, np.cumsum(np.log(up[:-1] / down[1:])))
    weight = np.exp(log_weight - log_weight.max())
    return 2 * recoil * np.sum(weight * momentum**2) / np.sum(weight)


def jump_relaxation(delta, recoil):
    """Two slowest relaxation rates of the jump process, for s = 1."""
    momentum, up, down = jump_rates(delta, recoil)
    last = len(momentum) - 1
    values = eigh_tridiagonal(-(up + down), np.sqrt(up[:-1] * down[1:]),
                              eigvals_only=True, select="i",
                              select_range=(last - 2, last))
    return -values[1], -values[0]


def simulate_cloud(pairs, recoil, rng, atoms=10000, settle=400, sample=200):
    """Isotropic emission, delta = -1/2, beams along the first axes.

    Returns kT averaged over the cooled axes and the final mean p^2 per axis
    divided by the number of scattered photons.
    """
    delta = -0.5
    p = np.zeros((atoms, 3))
    rows = np.arange(atoms)
    weighted_square = 0.0
    total_time = 0.0
    for step in range(settle + sample):
        shift = 2 * recoil * p[:, :pairs]
        rates = np.hstack([lorentzian(delta - recoil - shift),
                           lorentzian(delta - recoil + shift)])
        cumulative = np.cumsum(rates, axis=1)
        total = cumulative[:, -1]
        if step >= settle and step % 10 == 0:
            square = np.mean(p[:, :pairs] ** 2, axis=1)
            weighted_square += np.sum(square / total)
            total_time += np.sum(1 / total)
        draw = rng.random(atoms) * total
        beam = np.sum(draw[:, None] > cumulative, axis=1)
        p[rows, beam % pairs] += np.where(beam < pairs, 1.0, -1.0)
        cosine = rng.uniform(-1, 1, atoms)
        sine = np.sqrt(1 - cosine**2)
        angle = rng.uniform(0, 2 * np.pi, atoms)
        p += np.column_stack([cosine, sine * np.cos(angle),
                              sine * np.sin(angle)])
    growth = np.mean(p**2, axis=0) / (settle + sample)
    return 2 * recoil * weighted_square / total_time, growth


# Friction and scattering rate from the Bloch equations in the standing wave.
rabi, doppler = 0.01, 0.02
s_test = 2 * rabi**2
print("TESTS (frequencies in units of Gamma)")
for delta in (-1.0, -0.5, 0.5):
    force, scattering = bloch_average(delta, rabi, doppler)
    alpha_bloch = -force / doppler
    alpha = friction_formula(delta, s_test)
    # Neglected terms are of relative order s and (k v / Gamma)^2.
    assert abs(alpha_bloch / alpha - 1) < 3e-3
    assert abs(scattering / (s_test * lorentzian(delta)) - 1) < 3e-3
    print(f"delta {delta:+.2f}: alpha/(k^2 s) Bloch {alpha_bloch/s_test:+.4f}"
          f", formula {alpha/s_test:+.4f}")

# Stationary temperature of the jump process; corrections scale with recoil.
small_recoil = 2e-4
for delta in (-0.25, -0.5, -1.0, -2.0):
    kt_jump = jump_temperature(delta, small_recoil)
    kt_formula = temperature_formula(delta, 1.0)
    assert abs(kt_jump / kt_formula - 1) < 20 * small_recoil
    print(f"delta {delta:+.2f}: kT/Gamma jumps {kt_jump:.4f}, "
          f"formula {kt_formula:.4f}")

best = minimize_scalar(jump_temperature, bounds=(-1.5, -0.1),
                       args=(small_recoil,), method="bounded",
                       options={"xatol": 1e-6})
assert abs(best.x + 0.5) < 0.003
assert abs(best.fun - 0.5) < 0.001
print(f"minimum of jump process: delta {best.x:.4f}, kT/Gamma {best.fun:.4f}")

# Relaxation rates: alpha/m for momentum and 2 alpha/m for energy.
slow, fast = jump_relaxation(-0.5, small_recoil)
damping = 2 * small_recoil * friction_formula(-0.5, 1.0)
assert abs(slow / damping - 1) < 0.01
assert abs(fast / (2 * damping) - 1) < 0.01
print(f"relaxation rates / (alpha/m): {slow/damping:.4f}, {fast/damping:.4f}")

# Isotropic emission. The tolerance covers recoil corrections and sampling.
rng = np.random.default_rng(12345)
cloud_recoil = 0.01
kt_one, growth_one = simulate_cloud(1, cloud_recoil, rng)
kt_three, growth_three = simulate_cloud(3, cloud_recoil, rng)
transverse = np.mean(growth_one[1:])
assert abs(kt_one / temperature_formula(-0.5, 1 / 3) - 1) < 0.04
assert abs(kt_three / temperature_formula(-0.5, 1.0) - 1) < 0.04
assert abs(3 * transverse - 1) < 0.04
print(f"simulation, recoil/Gamma = {cloud_recoil:.2f}, isotropic emission:")
print(f"  one beam pair, kT/Gamma along beams: {kt_one:.3f}")
print(f"  three beam pairs, kT/Gamma: {kt_three:.3f}")
print(f"  one pair, transverse <p^2>/k^2 per photon: {transverse:.3f}")

# Worked example with round model parameters.
photon_ev, width_ev, mass_u, s = 2.0, 4.0e-8, 50.0, 0.01
hbar_ev = const.hbar / const.e
rest_ev = mass_u * const.atomic_mass * const.c**2 / const.e
wavelength = const.h * const.c / (photon_ev * const.e) * 1e10
recoil_ev = photon_ev**2 / (2 * rest_ev)
ratio = recoil_ev / width_ev
kt_min = width_ev * temperature_formula(-0.5, 1.0)
kelvin = kt_min * const.e / const.k
velocity = const.c * np.sqrt(kt_min / rest_ev)
doppler_ev = photon_ev * velocity / const.c
kick_number = np.sqrt(kt_min * rest_ev) / photon_ev
photon_rate = s * lorentzian(-0.5) * width_ev / hbar_ev
energy_rate = 2 * 2 * recoil_ev * friction_formula(-0.5, s) / hbar_ev
kt_example = jump_temperature(-0.5, ratio)
assert abs(kick_number - np.sqrt(1 / (4 * ratio))) < 1e-6 * kick_number
assert abs(doppler_ev / width_ev - np.sqrt(ratio)) < 1e-6
assert abs(kt_example / 0.5 - 1) < 5 * ratio

print("WORKED EXAMPLE (xi = 1 or three beam pairs)")
print(f"photon energy: {photon_ev:.3f} eV")
print(f"natural width hbar Gamma: {width_ev:.3e} eV")
print(f"mass: {mass_u:.1f} atomic mass units")
print(f"saturation parameter per beam: {s:.3f}")
print(f"wavelength: {wavelength:.1f} angstrom")
print(f"recoil energy: {recoil_ev:.3e} eV")
print(f"recoil energy / natural width: {ratio:.3e}")
print(f"best detuning: {-0.5*width_ev:.3e} eV")
for delta in (-0.25, -0.5, -1.0, -2.0):
    kt = width_ev * temperature_formula(delta, 1.0)
    print(f"kT at delta = {delta:+.2f} Gamma: {kt:.3e} eV")
print(f"minimum temperature: {kelvin*1e6:.1f} microkelvin")
kt_single = width_ev * temperature_formula(-0.5, 1 / 3)
print(f"one pair, isotropic emission, minimum kT: {kt_single:.3e} eV")
print(f"rms velocity along one axis: {velocity*10:.3f} angstrom/ns")
print(f"rms Doppler shift: {doppler_ev:.3e} eV")
print(f"rms Doppler shift / natural width: {doppler_ev/width_ev:.4f}")
print(f"rms momentum / photon momentum: {kick_number:.2f}")
print(f"photons scattered from one pair: {photon_rate*1e-6:.3f} per microsecond")
print(f"energy damping time: {1e6/energy_rate:.1f} microseconds")
print(f"kT/Gamma from jump process at this recoil: {kt_example:.5f}")
print("finished without a failed check")
```

Output:

```
TESTS (frequencies in units of Gamma)
delta -1.00: alpha/(k^2 s) Bloch +0.3201, formula +0.3200
delta -0.50: alpha/(k^2 s) Bloch +0.9996, formula +1.0000
delta +0.50: alpha/(k^2 s) Bloch -0.9996, formula -1.0000
delta -0.25: kT/Gamma jumps 0.6264, formula 0.6250
delta -0.50: kT/Gamma jumps 0.5002, formula 0.5000
delta -1.00: kT/Gamma jumps 0.6249, formula 0.6250
delta -2.00: kT/Gamma jumps 1.0623, formula 1.0625
minimum of jump process: delta -0.5008, kT/Gamma 0.5002
relaxation rates / (alpha/m): 0.9996, 1.9984
simulation, recoil/Gamma = 0.01, isotropic emission:
  one beam pair, kT/Gamma along beams: 0.338
  three beam pairs, kT/Gamma: 0.507
  one pair, transverse <p^2>/k^2 per photon: 0.332
WORKED EXAMPLE (xi = 1 or three beam pairs)
photon energy: 2.000 eV
natural width hbar Gamma: 4.000e-08 eV
mass: 50.0 atomic mass units
saturation parameter per beam: 0.010
wavelength: 6199.2 angstrom
recoil energy: 4.294e-11 eV
recoil energy / natural width: 1.074e-03
best detuning: -2.000e-08 eV
kT at delta = -0.25 Gamma: 2.500e-08 eV
kT at delta = -0.50 Gamma: 2.000e-08 eV
kT at delta = -1.00 Gamma: 2.500e-08 eV
kT at delta = -2.00 Gamma: 4.250e-08 eV
minimum temperature: 232.1 microkelvin
one pair, isotropic emission, minimum kT: 1.333e-08 eV
rms velocity along one axis: 1.965 angstrom/ns
rms Doppler shift: 1.311e-09 eV
rms Doppler shift / natural width: 0.0328
rms momentum / photon momentum: 15.26
photons scattered from one pair: 0.304 per microsecond
energy damping time: 383.2 microseconds
kT/Gamma from jump process at this recoil: 0.50109
finished without a failed check
```
